**Zero thermopower with a finite quasiparticle response**

In a steady open-circuit superconductor the pair electrochemical potential M is uniform, while a thermally driven quasiparticle current j_n is cancelled by a supercurrent j_s = -j_n. The quasiparticle response equals its normal-state value times G(y), where y is the gap divided by k_B T; n_s/n is the superfluid fraction and tau the normal scattering time. The program asserts that the order parameter's phase turns at the rate -2M/ħ at two temperatures, using time-dependent mean-field dynamics. It also asserts the superfluid fraction against four-state thermal averages, the scattering rate against numerical eigenvectors, and the charge and heat responses against momentum-space sums. A two-fluid evolution asserts that the field settles at the Seebeck value without a condensate and vanishes with one. For a bar with rough parameters of very pure aluminium at 1 K, the output shows opposing currents of about 478 A/m². Since M is uniform, the steady bulk voltage is zero, where the normal state would give about 104 pV. The last printed lines estimate the neglected effects, including a charge-imbalance voltage of about 1.5 pV at each end.

## Verification by program

```python
"""
Result under test: in a steady open-circuit superconductor the pair
electrochemical potential M is uniform (zero bulk thermopower), while
quasiparticles carry j_n = -a_s dT/dx and a supercurrent carries -j_n.
a_s = sigma*S_n*G(y), y = gap/(k_B T),
G(y) = 3/(2 pi^2) * integral_y^infinity x^2 sech(x/2)^2 dx.
xi: band energy from M; E = sqrt(xi^2 + gap^2); tau: normal scattering time;
n_s/n: superfluid fraction; S_n: normal-state Seebeck coefficient.
Model: free electrons, point scatterers, weak coupling, clean limit.
Dimensionless tests use hbar = k_B = 1; the worked example uses SI units.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.optimize import brentq


def response_factor(y):
    value = quad(lambda x: x**2 / np.cosh(x / 2)**2, y, y + 60,
                 epsabs=1e-11, limit=200)[0]
    return 3 * value / (2 * np.pi**2)


def superfluid_fraction(y):
    value = quad(lambda x: 0.5 / np.cosh(np.hypot(x, y) / 2)**2,
                 0, 60, epsabs=1e-11, limit=200)[0]
    return 1 - value


def reduced_gap(t):
    """Gap/(k_B Tc) at t = T/Tc from the weak-coupling gap equation."""
    def mismatch(gap):
        def integrand(x):
            energy = np.hypot(x, gap)
            return np.tanh(energy / (2 * t)) / energy - np.tanh(x / 2) / x
        return (quad(integrand, 0, 40, epsabs=1e-11, limit=200)[0]
                + quad(integrand, 40, np.inf, epsabs=1e-11)[0])
    return brentq(mismatch, 1e-5, 2.0)


# Pair phase: evolve the self-consistent mean-field density matrix.
levels = np.linspace(-5, 5, 201)
cold_temperature, hot_temperature = 0.1, 0.4


def pairing_sum(gap, temperature):
    energy = np.hypot(levels, gap)
    return np.sum(np.tanh(energy / (2 * temperature)) / (2 * energy))


coupling = 1 / pairing_sum(1.0, cold_temperature)
hot_gap = brentq(lambda d: coupling * pairing_sum(d, hot_temperature) - 1,
                 0.05, 1.1)


def evolve_pair_field(gap, temperature, potential, duration=3.0, steps=1200):
    energy = np.hypot(levels, gap)
    thermal = np.tanh(energy / (2 * temperature))
    pair = (-gap * thermal / (2 * energy)).astype(complex)
    charge = -levels * thermal / energy

    def rates(b, z):
        field = -coupling * np.sum(b)
        return (-1j * (2 * (levels + potential) * b - field * z),
                4 * np.imag(field * np.conj(b)))

    dt = duration / steps
    for _ in range(steps):
        b1, z1 = rates(pair, charge)
        b2, z2 = rates(pair + dt * b1 / 2, charge + dt * z1 / 2)
        b3, z3 = rates(pair + dt * b2 / 2, charge + dt * z2 / 2)
        b4, z4 = rates(pair + dt * b3, charge + dt * z3)
        pair = pair + dt * (b1 + 2 * b2 + 2 * b3 + b4) / 6
        charge = charge + dt * (z1 + 2 * z2 + 2 * z3 + z4) / 6
    return -coupling * np.sum(pair)


phase_rates = []
for gap, temperature in ((1.0, cold_temperature), (hot_gap, hot_temperature)):
    for potential in (0.0, 0.2):
        field = evolve_pair_field(gap, temperature, potential)
        rate = np.angle(field) / 3.0
        assert abs(rate + 2 * potential) < 1e-5
        assert abs(abs(field) / gap - 1) < 1e-5
        if potential:
            phase_rates.append(rate)

# Superfluid fraction from exact thermal states of k-up and minus-k-down.
y_test = 1.5
xi_grid = np.linspace(-30, 30, 1201)
angle_nodes, angle_weights = np.polynomial.legendre.leggauss(6)
flow_energy = 1e-3
paramagnetic = 0.0
for cosine, weight in zip(angle_nodes, angle_weights):
    shift = flow_energy * cosine
    fock = np.zeros((len(xi_grid), 4, 4))
    fock[:, 1, 1] = xi_grid + shift
    fock[:, 2, 2] = xi_grid - shift
    fock[:, 3, 3] = 2 * xi_grid
    fock[:, 0, 3] = fock[:, 3, 0] = -y_test
    energies, states = np.linalg.eigh(fock)
    weights = np.exp(-(energies - energies[:, :1]))
    imbalance = np.sum(weights * (states[:, 1, :]**2 - states[:, 2, :]**2),
                       axis=1) / np.sum(weights, axis=1)
    paramagnetic += (0.75 * weight * cosine / flow_energy
                     * np.sum(imbalance) * (xi_grid[1] - xi_grid[0]))
fraction_fock = 1 + paramagnetic
assert abs(fraction_fock - superfluid_fraction(y_test)) < 1e-5

# Elastic scattering rate from numerical quasiparticle eigenvectors.
final_xi = np.linspace(-8, 8, 160001)
nambu = np.zeros((len(final_xi), 2, 2))
nambu[:, 0, 0], nambu[:, 1, 1] = final_xi, -final_xi
nambu[:, 0, 1] = nambu[:, 1, 0] = 1.0
final_energy, final_states = np.linalg.eigh(nambu)
final_energy, final_states = final_energy[:, 1], final_states[:, :, 1]
width = 0.005
for initial_xi in (-1.0, 0.5, 1.0, 3.0):
    energy, vectors = np.linalg.eigh([[initial_xi, 1.0], [1.0, -initial_xi]])
    initial = vectors[:, 1]
    amplitude = (final_states[:, 0] * initial[0]
                 - final_states[:, 1] * initial[1])
    delta = (np.exp(-0.5 * ((final_energy - energy[1]) / width)**2)
             / (width * np.sqrt(2 * np.pi)))
    integrand = amplitude**2 * delta
    step = final_xi[1] - final_xi[0]
    rate = np.sum(integrand) * step
    crossing = np.sum(integrand[final_xi * initial_xi < 0]) * step
    # Finite delta-function width limits the agreement near the gap edge.
    assert abs(rate - abs(initial_xi) / energy[1]) < 3e-3
    assert crossing < 1e-3


# Charge and heat response summed in momentum space (mass = E_F = tau = 1).
def momentum_response(gap, temperature):
    fermi_k = np.sqrt(2.0)

    def dispersion(k):
        return np.hypot(k**2 / 2 - 1, gap)

    charge_response = heat_response = 0.0
    for low, high in ((1.0, fermi_k), (fermi_k, np.sqrt(3.0))):
        count = 40000
        dk = (high - low) / count
        k = low + (np.arange(count) + 0.5) * dk
        energy = dispersion(k)
        group = (dispersion(k + 1e-6) - dispersion(k - 1e-6)) / 2e-6
        lifetime = fermi_k / k * energy / abs(k**2 / 2 - 1)
        slope = -1 / (4 * temperature
                      * np.cosh(energy / (2 * temperature))**2)
        change = lifetime * group * energy / temperature * slope
        measure = k**2 * dk / (3 * np.pi**2)
        charge_response += np.sum(measure * k * change)
        heat_response -= np.sum(measure * group * energy * change)
    return charge_response, heat_response


test_temperature = 0.01
normal_charge, normal_heat = momentum_response(0.0, test_temperature)
super_charge, super_heat = momentum_response(0.015, test_temperature)
density = 2**1.5 / (3 * np.pi**2)
mott_value = -density * np.pi**2 * test_temperature / 3
assert abs(normal_charge / mott_value - 1) < 1e-4
assert abs(normal_heat / (-mott_value) - 1) < 1e-4
charge_ratio = super_charge / normal_charge
heat_ratio = super_heat / normal_heat
assert abs(charge_ratio - response_factor(y_test)) < 1e-4
assert abs(heat_ratio - response_factor(y_test)) < 1e-4


# Two-fluid start-up: state = (normal current, supercurrent, field).
def two_fluid_matrix(fraction):
    return np.array([[-1.0, 0.0, 1 - fraction], [0.0, 0.0, fraction],
                     [-400.0, -400.0, 0.0]])


def late_state(fraction):
    augmented = np.zeros((4, 4))
    augmented[:3, :3] = two_fluid_matrix(fraction)
    augmented[0, 3] = 1.0
    return expm(100 * augmented)[:3, 3]


normal_state, super_state = late_state(0.0), late_state(0.3)
assert np.allclose(normal_state, [0, 0, -1], atol=1e-6)
assert np.allclose(super_state, [1, -1, 0], atol=1e-6)
slow_rate = np.min(-np.linalg.eigvals(two_fluid_matrix(0.3)).real)
assert abs(slow_rate / 0.3 - 1) < 0.01

# Worked example: rough parameters in the regime of very pure aluminium.
e, hbar, kb, mass = const.e, const.hbar, const.k, const.m_e
fermi_energy = 11.7 * e
critical_temperature, temperature = 1.2, 1.0
tau, length, temperature_difference = 50e-12, 0.050, 0.050
inelastic_time, debye_temperature = 10e-9, 430.0
gradient = temperature_difference / length
electron_density = (2 * mass * fermi_energy)**1.5 / (3 * np.pi**2 * hbar**3)
fermi_velocity = np.sqrt(2 * fermi_energy / mass)
conductivity = electron_density * e**2 * tau / mass


def local_values(local_temperature):
    t = local_temperature / critical_temperature
    gap_reduced = reduced_gap(t)
    y = gap_reduced / t
    seebeck = -np.pi**2 * kb**2 * local_temperature / (3 * e * fermi_energy)
    factor = response_factor(y)
    fraction = superfluid_fraction(y)
    coefficient = conductivity * seebeck * factor
    velocity = -coefficient * gradient / (e * electron_density * fraction)
    return (gap_reduced * kb * critical_temperature, y, seebeck, factor,
            fraction, coefficient, velocity)


gap, y, seebeck, factor, fraction, coefficient, pair_velocity = local_values(
    temperature)
# Independent Matsubara form of the gap equation, in units of k_B Tc.
t = temperature / critical_temperature
matsubara = np.pi * t * (2 * np.arange(50000) + 1)
gap_sum = 2 * np.pi * t * np.sum(
    1 / matsubara - 1 / np.hypot(matsubara, y * t))
assert abs(gap_sum + np.log(t)) < 1e-6

normal_current = -coefficient * gradient
supercurrent = -e * electron_density * fraction * pair_velocity
phase_difference = 2 * mass * pair_velocity * length / hbar
impulse = hbar * phase_difference / (2 * e)
heat_conductivity = (factor * np.pi**2 * kb**2 * temperature
                     * conductivity / (3 * e**2))
normal_voltage = abs(seebeck) * temperature_difference
depairing_velocity = gap / (mass * fermi_velocity)
runaway_time = mass * depairing_velocity / (e * abs(seebeck) * gradient)

# Sizes of effects left out of the uniform, clean, linear calculation.
bar_temperatures = np.linspace(temperature - temperature_difference / 2,
                               temperature + temperature_difference / 2, 21)
bar_values = [local_values(value) for value in bar_temperatures]
velocities = np.array([value[6] for value in bar_values])
mean_velocity = (np.sum(velocities) - (velocities[0] + velocities[-1]) / 2) / 20
phase_correction = mean_velocity / pair_velocity - 1
coefficient_slope = ((bar_values[-1][5] - bar_values[0][5])
                     / temperature_difference)
diffusion = fermi_velocity**2 * tau / 3
imbalance_length = np.sqrt(diffusion * inelastic_time)
end_voltage = abs(normal_current) * imbalance_length / conductivity
state_density = 1.5 * electron_density / fermi_energy
bulk_voltage = (inelastic_time * abs(coefficient_slope) * gradient**2
                / (e**2 * state_density))
phonon_heat = (12 * np.pi**4 / 5 * electron_density / 3 * kb
               * (temperature / debye_temperature)**3)
drag_seebeck = phonon_heat / (3 * electron_density * e)

print("TESTS (dimensionless)")
print(f"phase rate, cold and hot, M=0.2: {phase_rates[0]:.5f}, {phase_rates[1]:.5f}")
print(f"n_s/n at y=1.5, Fock and formula: {fraction_fock:.5f}, {superfluid_fraction(y_test):.5f}")
print(f"charge ratio, heat ratio, G at y=1.5: {charge_ratio:.5f}, {heat_ratio:.5f}, {response_factor(y_test):.5f}")
print(f"late field, no condensate: {normal_state[2]:.5f}")
print(f"late j_n, j_s with n_s/n=0.3: {super_state[0]:.5f}, {super_state[1]:.5f}")
print(f"late field size below 1e-6 with condensate: {abs(super_state[2]) < 1e-6}")
print(f"slow decay rate times tau, n_s/n=0.3: {slow_rate:.4f}")
print("INPUTS (rough aluminium regime)")
print(f"Fermi energy: {fermi_energy / e:.1f} eV")
print(f"critical temperature: {critical_temperature:.1f} K")
print(f"mean temperature: {temperature:.1f} K")
print(f"scattering time: {tau * 1e12:.0f} ps")
print(f"bar length: {length * 1e3:.0f} mm")
print(f"temperature difference: {temperature_difference * 1e3:.0f} mK")
print(f"assumed inelastic/imbalance time: {inelastic_time * 1e9:.0f} ns")
print(f"assumed Debye temperature: {debye_temperature:.0f} K")
print("RESULTS (hot end at positive x)")
print(f"temperature gradient: {gradient:.3f} K/m")
print(f"electron density: {electron_density * 1e-6:.3e} cm^-3")
print(f"Fermi velocity: {fermi_velocity:.3e} m/s")
print(f"normal conductivity: {conductivity:.3e} S/m")
print(f"gap: {gap / e * 1e3:.4f} meV")
print(f"gap/(k_B T): {y:.4f}")
print(f"response factor G: {factor:.4f}")
print(f"superfluid fraction: {fraction:.4f}")
print(f"normal-state Seebeck coefficient: {seebeck * 1e9:.4f} nV/K")
print(f"normal-state voltage size: {normal_voltage * 1e12:.2f} pV")
print(f"quasiparticle current density: {normal_current:.2f} A/m^2")
print(f"supercurrent density: {supercurrent:.2f} A/m^2")
print(f"electronic heat conductivity: {heat_conductivity:.1f} W/(m K)")
print(f"heat-flux size: {heat_conductivity * gradient:.1f} W/m^2")
print(f"pair velocity: {pair_velocity:.3e} m/s")
print(f"phase difference, hot minus cold: {phase_difference:.3e} rad")
print(f"voltage-impulse size: {impulse:.3e} V s")
print(f"mean voltage for a 1 s build-up: {impulse / 1.0:.3e} V")
print(f"two-fluid decay time: {tau / fraction * 1e12:.1f} ps")
print(f"depairing velocity scale: {depairing_velocity:.2f} m/s")
print(f"time to depairing in Seebeck field: {runaway_time * 1e3:.2f} ms")
print("NEGLECTED EFFECTS (estimates)")
print(f"impurity width/gap: {hbar / (tau * gap):.4f}")
print(f"elastic/inelastic time: {tau / inelastic_time:.4f}")
print(f"mean free path: {fermi_velocity * tau * 1e3:.4f} mm")
print(f"relative T change per free path: {fermi_velocity * tau * gradient / temperature:.2e}")
print(f"phase correction from varying T: {100 * phase_correction:.3f} %")
print(f"charge-imbalance length: {imbalance_length * 1e3:.3f} mm")
print(f"charge-imbalance voltage per end: {end_voltage * 1e12:.3f} pV")
print(f"bulk charge-imbalance voltage: {bulk_voltage * 1e12:.2e} pV")
print(f"full phonon-drag Seebeck scale: {drag_seebeck * 1e9:.4f} nV/K")
print(f"pair velocity/depairing scale: {pair_velocity / depairing_velocity:.2e}")
print("all good")
```

Running it gives:

```
TESTS (dimensionless)
phase rate, cold and hot, M=0.2: -0.40000, -0.40000
n_s/n at y=1.5, Fock and formula: 0.35800, 0.35800
charge ratio, heat ratio, G at y=1.5: 0.87436, 0.87436, 0.87436
late field, no condensate: -1.00000
late j_n, j_s with n_s/n=0.3: 1.00000, -1.00000
late field size below 1e-6 with condensate: True
slow decay rate times tau, n_s/n=0.3: 0.3002
INPUTS (rough aluminium regime)
Fermi energy: 11.7 eV
critical temperature: 1.2 K
mean temperature: 1.0 K
scattering time: 50 ps
bar length: 50 mm
temperature difference: 50 mK
assumed inelastic/imbalance time: 10 ns
assumed Debye temperature: 430 K
RESULTS (hot end at positive x)
temperature gradient: 1.000 K/m
electron density: 1.817e+23 cm^-3
Fermi velocity: 2.029e+06 m/s
normal conductivity: 2.561e+11 S/m
gap: 0.1203 meV
gap/(k_B T): 1.3956
response factor G: 0.8949
superfluid fraction: 0.3212
normal-state Seebeck coefficient: -2.0880 nV/K
normal-state voltage size: 104.40 pV
quasiparticle current density: 478.48 A/m^2
supercurrent density: -478.48 A/m^2
electronic heat conductivity: 5598.3 W/(m K)
heat-flux size: 5598.3 W/m^2
pair velocity: 5.116e-08 m/s
phase difference, hot minus cold: 4.419e-05 rad
voltage-impulse size: 1.454e-20 V s
mean voltage for a 1 s build-up: 1.454e-20 V
two-fluid decay time: 155.7 ps
depairing velocity scale: 10.43 m/s
time to depairing in Seebeck field: 28.39 ms
NEGLECTED EFFECTS (estimates)
impurity width/gap: 0.1095
elastic/inelastic time: 0.0050
mean free path: 0.1014 mm
relative T change per free path: 1.01e-04
phase correction from varying T: 0.694 %
charge-imbalance length: 0.828 mm
charge-imbalance voltage per end: 1.548 pV
bulk charge-imbalance voltage: 2.45e-03 pV
full phonon-drag Seebeck scale: 0.0282 nV/K
pair velocity/depairing scale: 4.91e-09
all good
```
